Valence maximum of a zincblende crystal from Harrison's tight-binding model

**Problem**

A compound semiconductor with the zincblende structure has cation p energy e_c = −5.7 eV and anion p energy e_a = −9.0 eV. At the zone centre, k = 0, the coupling between a cation p state and the anion p state of the same direction is V = 1.8 eV, already summed over the four bonds of an atom. Use Harrison's nearest-neighbour tight-binding model with one s and three p orbitals per atom. Take the orbitals as orthonormal and neglect spin-orbit coupling.

(a) Show that the p states at k = 0 separate into three identical two-level problems, and find their energies.

(b) Calculate the energy E_v of the valence maximum.

(c) Find the anion share of this state and the sensitivity of E_v to V.

(d) Examine whether the level at k = 0 is the highest valence energy in the zone.

(e) The p energies are roughly those of gallium and arsenic. How far may E_v be read as the valence edge of GaAs?

**Solution**

**(a) The p states at the zone centre**

Let d = (d_x, d_y, d_z) be the unit vector along a bond from an anion to a neighbouring cation. Resolve each p orbital into a part along the bond, with amplitude d_i, and a part perpendicular to it. Parallel parts couple with strength V_σ and perpendicular parts with V_π; a parallel part doesn't couple to a perpendicular one, by symmetry about the bond. The coupling of anion orbital p_i to cation orbital p_j is therefore

V_σ d_i d_j + V_π (δ_ij − d_i d_j) = V_π δ_ij + (V_σ − V_π) d_i d_j.

An s orbital couples only to the parallel part of a p orbital, so the s-p coupling is proportional to d_i.

The four bonds point along

(1, 1, 1)/√3, (1, −1, −1)/√3, (−1, 1, −1)/√3, (−1, −1, 1)/√3.

At k = 0 all four enter the Bloch sum with the same phase, so the couplings simply add. Each component is twice positive and twice negative, hence Σ d_i = 0 and the s-p coupling vanishes. For i ≠ j the product d_i d_j is also twice +1/3 and twice −1/3, and its sum is zero. For i = j each bond gives 1/3. Thus

Σ d_i d_j = (4/3) δ_ij,

and the summed p-p coupling is

[4V_π + (4/3)(V_σ − V_π)] δ_ij = (4/3)(V_σ + 2V_π) δ_ij = V δ_ij.

The directions x, y and z do not mix. For each of them, with amplitudes a on the anion and c on the cation,

(e_a − E) a + V c = 0,
V a + (e_c − E) c = 0.

A nonzero solution requires a vanishing determinant:

(e_a − E)(e_c − E) − V² = 0.

Define the mean M = (e_c + e_a)/2 and half the difference D = (e_c − e_a)/2, so that e_a = M − D and e_c = M + D. Then

(M − E − D)(M − E + D) = V²,
(M − E)² − D² = V²,
E = M ± R, with R = √(D² + V²).

Each root occurs three times, once per direction. The lower one is the bonding level:

E_v = (e_c + e_a)/2 − √{[(e_c − e_a)/2]² + V²}.

The sign of V does not matter, since only V² enters.

The primitive cell holds eight valence electrons, which fill four bands. At k = 0 these are the bonding s level and the three bonding p levels, provided that the antibonding s level lies above E_v. Part (d) checks this condition.

**(b) The number**

M = (−5.7 − 9.0)/2 = −7.35 eV
D = (−5.7 + 9.0)/2 = 1.65 eV
R = √(2.7225 + 3.2400) eV = √5.9625 eV = 2.442 eV

E_v = −7.35 eV − 2.442 eV = **−9.79 eV**, or −0.360 hartree.

The antibonding level is −7.35 + 2.442 = −4.91 eV. The sum of the two levels is −14.70 eV, equal to e_c + e_a, as the trace of the two-level matrix requires. Their product is 48.06 eV², equal to e_c e_a − V² = 51.30 − 3.24, as the determinant requires.

Two limits help to check the formula. If V → 0, then R → D and E_v → M − D = e_a: without coupling, the lower level is the bare anion level. A formula with the full difference 2D under the root fails this test, since it would tend to M − 2D; at the given V = 1.8 eV the faulty formula yields −11.11 eV. If instead D → 0, as in an elemental crystal, E_v → M − |V|, and the lowering comes from the coupling alone.

The sum over bonds matters as well. Putting V/4 = 0.45 eV, the share of one bond, into the formula gives −9.06 eV, which misses most of the 0.79 eV by which the coupling lowers the level below e_a.

**(c) Composition and sensitivity**

For the lower level, E_v − e_a = (M − R) − (M − D) = D − R. The first amplitude equation then gives

c/a = (E_v − e_a)/V = −(R − D)/V.

With |a|² + |c|² = 1,

|a|² = V²/[V² + (R − D)²].

Substitute V² = R² − D² = (R − D)(R + D) and cancel the factor R − D:

|a|² = (R + D)/[(R + D) + (R − D)] = (1 + D/R)/2.

Here |a|² = (1 + 1.65/2.442)/2 = 0.84. The valence maximum is 84% anion p and 16% cation p.

For the sensitivity, differentiate E_v = M − √(D² + V²) at fixed p energies:

dE_v/dV = −V/√(D² + V²) = −V/R = −0.74.

An increase of V by 0.1 eV lowers the level by about 0.07 eV. This matters in band alignment, where differences of a few tenths of an electronvolt are of interest.

**(d) Is it the maximum over the zone?**

The answer needs the individual bond couplings, which the value of V alone does not fix. Take V_σ = 2.700 eV and V_π = −0.675 eV, which reproduce V = (4/3)(2.700 − 1.350) = 1.8 eV. Consider first k along the x axis, and let θ = ka/4, where a now denotes the cubic lattice constant. The two bonds with d_x > 0 carry the phase e^{iθ}, the other two e^{−iθ}.

For the anion and cation p_y orbitals, each bond contributes V/4, so the coupling is

(V/4)(2e^{iθ} + 2e^{−iθ}) = V cos θ,

and the same holds for p_z. Between p_y and p_z, the product d_y d_z is +1/3 on the first two bonds and −1/3 on the others. The coupling is

[(V_σ − V_π)/3](2e^{iθ} − 2e^{−iθ}) = iW sin θ, with W = (4/3)(V_σ − V_π) = 4.5 eV.

Within each pair of bonds of equal phase, d_y takes both signs while d_x is the same. The couplings of p_y to s and to p_x therefore cancel, and likewise those of p_z. The combinations (p_y ± p_z)/√2 separate, with couplings V cos θ ± iW sin θ. The two-level formula now needs the squared modulus of the coupling:

V² cos² θ + W² sin² θ = V² + (W² − V²) sin² θ.

Hence two of the valence bands along this axis follow

E = M − √[D² + V² + (W² − V²) sin² θ].

Since W > V, they fall on leaving the zone centre. At the zone boundary, θ = π/2, they reach −7.35 − √(2.7225 + 20.25) = −12.14 eV.

For general k the s orbitals take part. With rough s energies of −11.5 eV (cation) and −18.9 eV (anion), and bond couplings V_ss = −1.167 eV and V_sp = 1.533 eV, the full eight-orbital matrix was diagonalized at 1727 points spread over the zone, the centre excluded. The highest valence energy found there is −9.88 eV, below E_v = −9.79 eV. This figure depends on the mesh: with half the spacing it rises to −9.815 eV, as the points come closer to the centre, around which the top band curves downward in every direction sampled. The lowest energy of the fifth band, with the centre included, is −9.24 eV, so the four valence bands are the filled ones. The margin is thin: the gap of this set is only 0.55 eV, against roughly 1.5 eV in GaAs, and the antibonding s level would fall below E_v if |V_ss| were under 0.99 eV. The bond couplings are Harrison's older ratios scaled to the given V; they serve as an illustration, not as a fit to GaAs. For this parameter set, and to the resolution of the mesh, the level at k = 0 is the valence maximum. A different set would need its own check.

**(e) Comparison with GaAs**

Several effects separate −9.79 eV from the valence edge of GaAs. Three of them are estimated first.

*The coupling.* In Harrison's scaling, V varies with the bond length d as

V = C ħ²/(m d²), with ħ²/m = 0.0762 eV nm².

The coefficient C belongs to a parameter set and must be used with the p energies of that set. Harrison's later set, made for Hartree-Fock p energies close to those given here, has C = 1.28. At the GaAs bond length of roughly 0.245 nm it gives V = 1.62 eV and E_v = −9.67 eV, which is 0.13 eV above the result of part (b). His older set has C = 2.16 and goes with shallower p energies. Combined with the present ones, it gives V = 2.74 eV and E_v = −10.55 eV, which is 0.76 eV too low compared with part (b).

The spectrum shows which coupling is reasonable. The two p levels at k = 0 lie 2R apart: 4.6 eV for V = 1.62 eV, 4.9 eV for the given 1.8 eV, and 6.4 eV for 2.74 eV. In GaAs the separation is roughly 4.5 eV. The given coupling is thus slightly strong but reasonable, while 2.74 eV is too strong. Since 2R cannot be smaller than 2|V|, that coupling gives a separation of at least 5.5 eV whatever the p energies. The comparison therefore rules out 2.74 eV for any p energies. The best value of V does depend on them: matching 4.5 eV needs 1.53 eV with the present p energies and 1.67 eV with the older ones (roughly −4.9 and −7.9 eV).

*The energy zero.* The p energies refer to free atoms. In a crystal, the surrounding electrons screen the hole left by a removed electron, so that removal costs less energy and the level rises. A crude estimate treats the hole as a charge e in a cavity of radius r, inside a medium of dielectric constant ε. The field energy outside the cavity is e²/(8πε₀r) in vacuum and smaller by the factor 1/ε in the medium. The level therefore rises by

ΔE = [e²/(8πε₀r)](1 − 1/ε).

With a rough ε = 11, this is 2.7 eV for r equal to one bond length and 5.3 eV for half a bond length. The spread shows that only the order of magnitude is meaningful. It is nevertheless the largest correction considered here, and it has the right direction and order of magnitude: the measured ionization energy of GaAs is roughly 5 to 6 eV, far less than 9.79 eV. This agreement does not show that screening is the only cause. The neighbouring orbitals, taken here as orthonormal, overlap by roughly 0.3 at this bond length, and a rough estimate (overlap times coupling, summed over the bonds) raises the anion p level by 2 to 3 eV. The surface dipole also enters an ionization energy and has not been sized. The calculated E_v must not be read as minus an ionization energy.

*Spin-orbit coupling.* It splits an atomic p level with splitting Δ into four states raised by Δ/3 and two lowered by 2Δ/3. To first order, the crystal level feels the atomic shifts in proportion to its weights. With assumed splittings of 0.36 eV for the anion and 0.10 eV for the cation, the top rises by

(0.838 × 0.36 + 0.162 × 0.10)/3 eV = 0.106 eV.

Diagonalizing the twelve p states with spin gives the same 0.106 eV, and places the split-off level 0.318 eV below the top. Both figures depend on the assumed splittings: with 0.25 eV for the anion, near the 0.23 to 0.25 eV that a nonrelativistic Hartree-Fock estimate gives for the free atom with and without screening of the nucleus, the rise is only about 0.075 eV.

Thermal expansion is minor by comparison. For a rough linear expansion of 6 × 10⁻⁶ per kelvin, warming by 100 K weakens V and raises E_v by 1.6 meV. The direct effect of lattice vibrations on the level is not included in this figure.

For band alignment, one calculates E_v for both materials on the same atomic scale and takes the difference as a rough first estimate of the valence-band offset. This can fail badly when the two materials share the anion. GaAs and AlAs have nearly equal cation p energies and bond lengths, so the model, with rough cation p energies of −5.67 and −5.71 eV and C = 1.28, gives an offset below 0.03 eV (0.003 to 0.025 eV, depending on the bond lengths adopted), while the measured one is roughly 0.5 eV. The polarization shift cancels only to the extent that it is similar in the two crystals. For this pair, with rough dielectric constants of 10.9 and 8.2, the cavity estimate leaves a difference of 0.09 eV for a radius of one bond length and 0.18 eV for half a bond length. Any charge transfer at the interface adds a dipole step, which this calculation does not contain; couplings beyond nearest neighbours are also left out, and neither effect has been sized here. An error in V that affects one material alone does not cancel: if the parameter sets were mixed for one crystal only, the resulting shift, 0.88 eV between the two scaled results above, would pass in full into the offset.

The numerical output below lists the values for the given coupling and, for the scaling with bond length, those of the older coefficient 2.16.

Calculated quantities

```
cation p energy: -5.70 eV
anion p energy: -9.00 eV
zone-centre coupling V: 1.80 eV
mean p energy M: -7.350 eV
half difference D: 1.650 eV
D^2: 2.7225 eV^2
V^2: 3.2400 eV^2
D^2 + V^2: 5.9625 eV^2
square root R: 2.4418 eV
valence maximum, formula: -9.7918 eV
valence maximum, 8-orbital matrix: -9.7918 eV
valence maximum: -0.3598 hartree
antibonding p level: -4.9082 eV
sum of the two levels: -14.7000 eV
product of the two levels: 48.0600 eV^2
e_c e_a - V^2: 48.0600 eV^2
drop below anion p energy: 0.7918 eV
anion weight: 0.8379 (no unit)
slope dE_v/dV: -0.7372 (no unit)
slip, full difference used: -11.109 eV
slip, one bond only (V/4): -9.060 eV
rough s energies, cation, anion: -11.5, -18.9 eV
bond couplings ss, sp: -1.167, 1.533 eV
bond couplings sigma, pi: 2.700, -0.675 eV
mesh points away from centre: 1727 (count)
highest valence energy on them: -9.882 eV
lowest fifth-band energy: -9.245 eV
scaling coefficient of V: 2.16 (no unit)
hbar^2/m: 0.07620 eV nm^2
rough GaAs bond length: 0.245 nm
bond length matching given V: 0.302 nm
V at rough GaAs bond length: 2.74 eV
E_v with that V: -10.55 eV
shift from given-V result: -0.76 eV
rough dielectric constant: 11 (no unit)
polarization rise, radius one bond: 2.7 eV
polarization rise, half a bond: 5.3 eV
rough atomic splittings, cation, anion: 0.10, 0.36 eV
spin-orbit rise of the top: 0.106 eV
spin-orbit rise, first order: 0.106 eV
split-off energy: 0.318 eV
rough linear expansion: 6.0e-06 1/K
warming: 100 K
shift by bond expansion: 1.59 meV
```
